# Penn's single-pole algorithm and momentum integration near threshold: a program that tests the result

```python
"""Penn single-pole extension of an optical loss function, and mean free paths.

Result under test (atomic units, k^2 = 2E, a = beta*v_F(W)^2):
  1/lambda = 1/(2 pi E) * Int dW L0(W) * ln{ (q2^2/q1^2)
             * (2W^2 + a q1^2 + 2W w_q1) / (2W^2 + a q2^2 + 2W w_q2) }
L0: optical loss function, zero below the gap; W: optical loss energy;
w_q = sqrt(W^2 + a q^2 + q^4/4): plasmon dispersion; q1, q2: momentum limits,
the positive roots of k q^3 - (k^2 - a) q^2 + W^2 = 0.
The closed form is compared with direct integrals, and three momentum
quadrature rules are compared with it close to the energy threshold.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

EV = sc.physical_constants["Hartree energy in eV"][0]
NM = sc.physical_constants["Bohr radius"][0] * 1e9
PI = np.pi
GAP, W0, GAMMA, EPS_S = 5.0 / EV, 21.0 / EV, 14.0 / EV, 2.25
BETA = 1.0 / 3.0
VF2 = (3 * PI / 4) ** (2 / 3)        # v_F^2 = VF2 * W^(4/3)


def gauss(lo, hi, n):
    """Gauss-Legendre nodes and weights; lo and hi may be arrays."""
    x, w = np.polynomial.legendre.leggauss(n)
    lo, hi = np.asarray(lo)[..., None], np.asarray(hi)[..., None]
    return 0.5 * (hi + lo) + 0.5 * (hi - lo) * x, 0.5 * (hi - lo) * w


def shape(W):
    Ws = np.maximum(W, GAP)
    osc = GAMMA * Ws / ((W0**2 - Ws**2) ** 2 + (GAMMA * Ws) ** 2)
    return osc * (1 - (GAP / Ws) ** 2)


def to_infinity(f):
    return quad(f, GAP, 2.0, epsabs=0, epsrel=1e-10)[0] + \
        quad(f, 2.0, np.inf, epsabs=0, epsrel=1e-9)[0]


AMP = PI / 2 * (1 - 1 / EPS_S) / to_infinity(lambda W: shape(W) / W)


def elf0(W):
    return AMP * shape(W)


def disp(q, W, beta=BETA):
    return np.sqrt(W**2 + beta * VF2 * W ** (4 / 3) * q**2 + q**4 / 4)


def optical_energy(q, w):
    """Solve disp(q, W) = w for W by Newton steps in y = W^(2/3)."""
    d = np.maximum(w**2 - q**4 / 4, 1e-12)
    b = BETA * VF2 * q**2
    y = np.cbrt(d)
    for _ in range(25):
        y = y - (y**3 + b * y**2 - d) / (3 * y**2 + 2 * b * y)
    return np.where(w > q**2 / 2, y**1.5, 0.0)


def elf_q(q, w):
    W = optical_energy(q, w)
    Ws = np.maximum(W, GAP)
    return elf0(W) / (1 + 2 / 3 * BETA * VF2 * q**2 * Ws ** (-2 / 3))


def limits(k, W, beta=BETA):
    p = (k**2 - beta * VF2 * W ** (4 / 3)) / W**2
    c = np.clip(-k / (2 * W**2) * (3 / p) ** 1.5, -1, 1)
    th = np.arccos(c) / 3
    r = 2 * np.sqrt(p / 3)
    return 1 / (r * np.cos(th)), 1 / (r * np.cos(th - 2 * PI / 3))


def log_factor(k, W, beta=BETA):
    q1, q2 = limits(k, W, beta)
    a = beta * VF2 * W ** (4 / 3)
    n1 = 2 * W**2 + a * q1**2 + 2 * W * disp(q1, W, beta)
    n2 = 2 * W**2 + a * q2**2 + 2 * W * disp(q2, W, beta)
    return np.log((q2 / q1) ** 2 * n1 / n2)


def largest_loss(k, beta=BETA):
    b = 1.5 * 2 ** (1 / 3) * k ** (2 / 3)
    y = 2 * k**2 / (b + np.sqrt(b**2 + 4 * beta * VF2 * k**2))
    return y**1.5


def threshold(beta=BETA):
    c = 1.5 * (2 * GAP**2) ** (1 / 3)
    r = np.roots([1, 0, -c, -beta * VF2 * GAP ** (4 / 3)])
    return max(r.real) ** 3 / 2


def outer_nodes(k, beta, n, mapped=True):
    top = largest_loss(k, beta)
    if not mapped:
        return gauss(GAP, top, n)
    t, wt = gauss(0.0, 1.0, n)
    return top - (top - GAP) * t**2, 2 * (top - GAP) * t * wt


def inv_mfp(E, beta=BETA, n=400, mapped=True):
    k = np.sqrt(2 * E)
    W, wt = outer_nodes(k, beta, n, mapped)
    return np.sum(wt * elf0(W) * log_factor(k, W, beta)) / (2 * PI * E)


# Momentum rule 1: one fixed uniform q grid for all energies
def rule_fixed(E, h):
    k = np.sqrt(2 * E)
    q = np.arange(h, 2 * k, h)
    top = optical_energy(q, k * q - q**2 / 2)
    q, top = q[top > GAP], top[top > GAP]
    if q.size == 0:
        return 0.0
    W, wt = gauss(np.full(q.size, GAP), top, 60)
    f = np.sum(wt * elf0(W) * W / disp(q[:, None], W), axis=1) / q
    return h * np.sum(f) / (PI * E)


# Momentum rule 2: n Gauss points in ln q between the usual limits q-(w), q+(w)
def rule_usual(E, n, n_loss=600):
    k = np.sqrt(2 * E)
    q1, q2 = limits(k, GAP)
    lo, hi = k * q1 - q1**2 / 2, k * q2 - q2**2 / 2
    dw = (hi - lo) / n_loss
    w = lo + dw * (np.arange(n_loss) + 0.5)
    root = np.sqrt(k**2 - 2 * w)
    x, wt = gauss(np.log(2 * w / (k + root)), np.log(k + root), n)
    return dw * np.sum(wt * elf_q(np.exp(x), w[:, None])) / (PI * E)


# Momentum rule 3: n Gauss points in ln q between the cubic roots
def rule_roots(E, n):
    k = np.sqrt(2 * E)
    W, wW = outer_nodes(k, BETA, 400)
    q1, q2 = limits(k, W)
    x, wt = gauss(np.log(q1), np.log(q2), n)
    inner = np.sum(wt / disp(np.exp(x), W[:, None]), axis=1)
    return np.sum(wW * W * elf0(W) * inner) / (PI * E)


# Dispersion coefficients from the Lindhard function
wp = 20.0 / EV
kf = np.sqrt(VF2) * wp ** (2 / 3)


def static_pole_square(q):
    b = q / 2
    if b < kf:
        s = quad(lambda t: kf**2 - t**2, -kf, kf, weight="cauchy", wvar=b)[0]
    else:
        s = quad(lambda t: (kf**2 - t**2) / (t - b), -kf, kf)[0]
    eps = 1 - s / (PI * q**2 * b)
    return wp**2 / (1 - 1 / eps)


def eps_dynamic(q, w):
    f = quad(lambda t: (kf**2 - t**2) / ((w - t * q) ** 2 - q**4 / 4),
             -kf, kf, epsabs=1e-13, epsrel=1e-12)[0]
    return 1 - f / PI


qs, ql = 0.05 * kf, 20 * kf
c_static = (static_pole_square(qs) - wp**2) / (kf * qs) ** 2
c_large = (static_pole_square(ql) - wp**2) / ql**4
w_pl = brentq(lambda w: eps_dynamic(qs, w), wp * 0.99, wp * 1.1, xtol=1e-14)
c_plasmon = (w_pl**2 - wp**2) / (kf * qs) ** 2
assert abs(c_static - 1 / 3) < 0.003
assert abs(c_large - 0.25) < 0.002
assert abs(c_plasmon - 0.6) < 0.02

# Finite-q loss function against an integral over slightly broadened poles
q_t, w_t, eta = 0.5, 25.0 / EV, 0.01 / EV
Wg = np.linspace(GAP, 200 / EV, 400001)
pole = Wg**2 * eta * w_t / ((disp(q_t, Wg)**2 - w_t**2)**2 + (eta * w_t)**2)
elf_direct = np.sum(2 / (PI * Wg) * elf0(Wg) * pole) * (Wg[1] - Wg[0])
elf_closed = float(elf_q(q_t, w_t))
assert abs(elf_direct / elf_closed - 1) < 5e-3   # finite pole width

# First moment at finite q equals the optical one over matching ranges
W_top = 300 / EV
w_n, w_w = gauss(disp(1.0, GAP), disp(1.0, W_top), 400)
moment_q = np.sum(w_w * w_n * elf_q(1.0, w_n))
moment_0 = quad(lambda W: W * elf0(W), GAP, W_top, limit=200)[0]
assert abs(moment_q / moment_0 - 1) < 1e-6

# One momentum integral: quadrature under the kinematic condition
E1, W1 = 80 / EV, 20 / EV
k1 = np.sqrt(2 * E1)


def margin(q):
    return k1 * q - q**2 / 2 - disp(q, W1)


q_mid = (2 * W1**2 / k1) ** (1 / 3)
qa, qb = brentq(margin, 1e-4, q_mid), brentq(margin, q_mid, 2 * k1)
q1, q2 = limits(k1, W1)
assert abs(qa - q1) < 1e-9 and abs(qb - q2) < 1e-9
inner_quad = quad(lambda q: 1 / (q * disp(q, W1)), qa, qb)[0]
inner_log = log_factor(k1, W1) / (2 * W1)
assert abs(inner_quad / inner_log - 1) < 1e-8

# Threshold against numerical minimization of the required speed
E_th = threshold()
for b in (0.0, BETA, 0.6):
    m = minimize_scalar(lambda q: (disp(q, GAP, b) + q**2 / 2) / q,
                        bounds=(0.05, 3), method="bounded",
                        options={"xatol": 1e-10})
    assert abs(m.fun**2 / 2 / threshold(b) - 1) < 1e-8
    assert abs(largest_loss(m.fun, b) / GAP - 1) < 1e-7
assert abs(threshold(0.0) / GAP - 3 * np.sqrt(3) / 4) < 1e-10

# Golden rule: direct integral over momentum transfer and angle at 50 eV
E50 = 50 / EV
k50, n_g = np.sqrt(2 * E50), 1000
qg = 2 * k50 * (np.arange(n_g) + 0.5) / n_g
mu = (np.arange(n_g) + 0.5) / n_g
loss = k50 * qg[:, None] * mu - qg[:, None] ** 2 / 2
golden = 2 / (PI * k50) * np.sum(elf_q(qg[:, None], loss)) * 2 * k50 / n_g**2
ref50 = inv_mfp(E50)
assert abs(golden / ref50 - 1) < 3e-3            # midpoint grid error

# Threshold power law, outer mapping, outer convergence, high-energy limit
d1, d2 = 0.002 / EV, 0.004 / EV
exponent = np.log(inv_mfp(E_th + d2) / inv_mfp(E_th + d1)) / np.log(2)
assert abs(exponent - 2.5) < 0.01
E_near, E_one = E_th + 0.05 / EV, E_th + 1.0 / EV
ref_near = inv_mfp(E_near)
err_map = abs(inv_mfp(E_near, n=8) / ref_near - 1)
err_plain = abs(inv_mfp(E_near, n=8, mapped=False) / ref_near - 1)
assert err_map < 0.01 * err_plain
energies = [10, 20, 50, 80, 100, 200, 500, 1000]
for e in energies:
    assert abs(inv_mfp(e / EV, n=800) / inv_mfp(e / EV) - 1) < 1e-7
E_hi = 1e4 / EV
bethe = quad(lambda W: elf0(W) * np.log(8 * E_hi / (W + BETA * VF2
             * W ** (4 / 3))), GAP, 5, limit=200)[0]
bethe += quad(lambda W: elf0(W) * np.log(8 * E_hi / (W + BETA * VF2
              * W ** (4 / 3))), 5, E_hi, limit=200)[0]
bethe /= 2 * PI * E_hi
hi_dev = bethe / inv_mfp(E_hi) - 1
assert abs(hi_dev) < 5e-3

# Momentum-rule errors
cases = [("Eth+0.05 eV", E_near), ("Eth+1 eV", E_one), ("50 eV", E50)]
steps, n_usual, n_roots = (0.1, 0.02, 0.005), (8, 32, 128), (2, 4, 8, 16)
errors = {}
for name, E in cases:
    ref = inv_mfp(E)
    errors[name] = ([abs(rule_fixed(E, h) / ref - 1) for h in steps],
                    [abs(rule_usual(E, n) / ref - 1) for n in n_usual],
                    [abs(rule_roots(E, n) / ref - 1) for n in n_roots])
    assert errors[name][0][-1] < 0.01
    assert errors[name][1][-1] < 0.05
    assert errors[name][2][-1] < 1e-6
assert rule_fixed(E_near, 0.1) == 0.0            # grid misses the window
assert errors["Eth+0.05 eV"][1][0] > 0.5 and errors["50 eV"][1][0] < 0.2
assert errors["Eth+0.05 eV"][2][0] < 1e-3

best = minimize_scalar(lambda e: -inv_mfp(e / EV), bounds=(15, 300),
                       method="bounded")
w_eff = np.sqrt(2 / PI * to_infinity(lambda W: W * elf0(W)))
peak = minimize_scalar(lambda e: -elf0(e / EV), bounds=(8, 40),
                       method="bounded")

print(f"Hartree = {EV:.6f} eV, Bohr radius = {NM:.8f} nm")
print(f"Gap {GAP*EV:.1f} eV, oscillator {W0*EV:.1f} eV, width "
      f"{GAMMA*EV:.1f} eV, static eps {EPS_S:.2f}")
print(f"Oscillator amplitude = {AMP*EV**2:.3f} eV^2")
print(f"Optical loss peak = {-peak.fun:.4f} at {peak.x:.3f} eV")
print(f"f-sum plasma energy = {w_eff*EV:.3f} eV")
print(f"Lindhard static, small q: coefficient of vF^2 q^2 = {c_static:.5f}")
print(f"Lindhard static, large q: coefficient of q^4 = {c_large:.5f}")
print(f"Lindhard plasmon, small q: coefficient of vF^2 q^2 = {c_plasmon:.5f}")
print(f"L(q=0.5/bohr, 25 eV): closed {elf_closed:.6f}, "
      f"broadened poles {elf_direct:.6f}")
print(f"  optical energy W for that point = "
      f"{float(optical_energy(q_t, w_t))*EV:.4f} eV")
print(f"First moment to W=300 eV: q=0 {moment_0*EV**2:.4f}, "
      f"q=1/bohr {moment_q*EV**2:.4f} eV^2")
print(f"E=80 eV, W=20 eV: k = {k1:.5f}, vF = "
      f"{np.sqrt(VF2)*W1**(2/3):.5f} a.u.")
print(f"  a = {BETA*VF2*W1**(4/3):.5f} a.u., q1 = {q1:.5f}, "
      f"q2 = {q2:.5f} 1/bohr")
print(f"  logarithm = {log_factor(k1, W1):.6f}")
print(f"  Int dq/(q w_q): closed {inner_log:.6f}, quadrature "
      f"{inner_quad:.6f} 1/hartree")
print(f"  largest reachable W at 80 eV = {largest_loss(k1)*EV:.3f} eV")
for b in (0.0, BETA, 0.6):
    print(f"Threshold energy, beta={b:.4f}: {threshold(b)*EV:.4f} eV")
print(f"Threshold exponent = {exponent:.4f}")
print(f"1/lambda at 50 eV: closed {ref50/NM:.6f}, golden rule "
      f"{golden/NM:.6f} 1/nm")
for e in energies:
    print(f"Mean free path at {e} eV = {NM/inv_mfp(e/EV):.4f} nm")
print(f"Shortest mean free path = {-NM/best.fun:.4f} nm at {best.x:.1f} eV")
for e in (20, 80, 1000):
    v = [NM / inv_mfp(e / EV, b) for b in (0.0, BETA, 0.6)]
    print(f"{e} eV, beta=0, 1/3, 3/5: {v[0]:.4f}, {v[1]:.4f}, {v[2]:.4f} nm")
print(f"Bethe form at 10 keV: relative deviation {hi_dev:.2e}")
print(f"Outer rule, 8 points, Eth+0.05 eV: mapped {err_map:.1e}, "
      f"plain {err_plain:.1e}")
print("Relative errors: fixed q step 0.1, 0.02, 0.005 1/bohr;")
print("  usual limits n=8, 32, 128; cubic roots n=2, 4, 8, 16")
for name, E in cases:
    a1, a2 = limits(np.sqrt(2 * E), GAP)
    print(f"{name}: E = {E*EV:.4f} eV, lambda = {NM/inv_mfp(E):.5g} nm, "
          f"q window {a1:.4f} to {a2:.4f} 1/bohr")
    for label, errs in zip(("fixed", "usual", "roots"), errors[name]):
        print(f"  {label}: " + ", ".join(f"{x:.1e}" for x in errs))
print("ALL CHECKS PASSED")
```

It prints:

```
Hartree = 27.211386 eV, Bohr radius = 0.05291772 nm
Gap 5.0 eV, oscillator 21.0 eV, width 14.0 eV, static eps 2.25
Oscillator amplitude = 317.190 eV^2
Optical loss peak = 1.0397 at 19.994 eV
f-sum plasma energy = 17.333 eV
Lindhard static, small q: coefficient of vF^2 q^2 = 0.33340
Lindhard static, large q: coefficient of q^4 = 0.24950
Lindhard plasmon, small q: coefficient of vF^2 q^2 = 0.60107
L(q=0.5/bohr, 25 eV): closed 0.791280, broadened poles 0.790861
  optical energy W for that point = 22.9434 eV
First moment to W=300 eV: q=0 457.0948, q=1/bohr 457.0948 eV^2
E=80 eV, W=20 eV: k = 2.42485, vF = 1.08374 a.u.
  a = 0.39149 a.u., q1 = 0.34036, q2 = 2.21812 1/bohr
  logarithm = 2.573992
  Int dq/(q w_q): closed 1.751048, quadrature 1.751048 1/hartree
  largest reachable W at 80 eV = 44.576 eV
Threshold energy, beta=0.0000: 6.4952 eV
Threshold energy, beta=0.3333: 7.7187 eV
Threshold energy, beta=0.6000: 8.6583 eV
Threshold exponent = 2.4994
1/lambda at 50 eV: closed 1.464109, golden rule 1.464110 1/nm
Mean free path at 10 eV = 98.7242 nm
Mean free path at 20 eV = 4.0741 nm
Mean free path at 50 eV = 0.6830 nm
Mean free path at 80 eV = 0.6606 nm
Mean free path at 100 eV = 0.7128 nm
Mean free path at 200 eV = 1.0466 nm
Mean free path at 500 eV = 2.0177 nm
Mean free path at 1000 eV = 3.4805 nm
Shortest mean free path = 0.6414 nm at 64.5 eV
20 eV, beta=0, 1/3, 3/5: 1.7134, 4.0741, 7.0300 nm
80 eV, beta=0, 1/3, 3/5: 0.5333, 0.6606, 0.7725 nm
1000 eV, beta=0, 1/3, 3/5: 3.2121, 3.4805, 3.6540 nm
Bethe form at 10 keV: relative deviation 5.76e-04
Outer rule, 8 points, Eth+0.05 eV: mapped 4.4e-14, plain 6.4e-04
Relative errors: fixed q step 0.1, 0.02, 0.005 1/bohr;
  usual limits n=8, 32, 128; cubic roots n=2, 4, 8, 16
Eth+0.05 eV: E = 7.7687 eV, lambda = 9.2643e+05 nm, q window 0.4166 to 0.4806 1/bohr
  fixed: 1.0e+00, 2.5e-02, 2.1e-05
  usual: 1.0e+00, 3.0e-02, 2.7e-03
  roots: 1.9e-07, 6.7e-16, 1.1e-16, 1.1e-16
Eth+1 eV: E = 8.7187 eV, lambda = 623.65 nm, q window 0.3256 to 0.6102 1/bohr
  fixed: 1.2e-02, 2.4e-04, 2.2e-06
  usual: 5.3e-03, 2.9e-03, 3.4e-05
  roots: 6.4e-05, 5.8e-10, 6.7e-16, 3.3e-16
50 eV: E = 50.0000 eV, lambda = 0.68301 nm, q window 0.0993 to 1.8799 1/bohr
  fixed: 3.8e-04, 2.7e-06, 8.7e-08
  usual: 2.5e-03, 7.9e-04, 1.9e-05
  roots: 7.0e-03, 9.5e-05, 1.5e-07, 1.3e-12
ALL CHECKS PASSED
```
